# Mosaicity broadening of ferromagnetic resonance in a uniaxial thin film

## Problem

A thin ferromagnetic film lies in the \(xy\) plane. It consists of grains with the same in-plane uniaxial anisotropy, described by the field \(B_k\). The easy axis of a grain is turned in the plane by a small angle \(\psi\) from the mean easy axis. The angles are Gaussian with mean zero and standard deviation \(s\). Each grain resonates independently, and the static field is applied in the plane.

Let \(B_e\) be the effective out-of-plane demagnetizing field, \(\gamma>0\) the gyromagnetic ratio and \(W=\omega/\gamma\) at the fixed measuring frequency.

1. Find the resonance condition of one grain.
2. To first order in \(B_k\), find the spread of resonance fields caused by the spread of axes.
3. Determine, without expanding in \(B_k\), where the first-order effect of \(s\) vanishes, and under what condition.
4. Find the spread that remains on the axes.
5. Find the effect on the measured linewidth, and evaluate everything for \(B_e=1000\) mT, \(B_k=10\) mT, \(g=2.1\), Gilbert damping \(\alpha=0.007\), 10 GHz and \(s=2^\circ\).

## Solution

### 1. Resonance of one grain

Measure angles from the grain's own easy axis: \(a\) for the field, \(\varphi\) for the magnetization, and \(\delta=a-\varphi\) for the lag between them. With \(u=m_z\), the energy per unit magnetic moment is

\[
E=-B\sqrt{1-u^2}\cos(a-\varphi)+\tfrac12B_eu^2-\tfrac12B_k(1-u^2)\cos^2\varphi .
\]

In equilibrium \(u=0\), and \(\partial E/\partial\varphi=0\) gives

\[
B\sin\delta=T,\qquad T=\tfrac12B_k\sin2\varphi .
\]

The torque equation \(\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf b\), with \(\mathbf b=-\partial E/\partial\mathbf m\), reads for small motion near the plane

\[
\dot\varphi=-\gamma\,\partial E/\partial u,\qquad \dot u=\gamma\,\partial E/\partial\varphi .
\]

At \(u=0\) the mixed second derivative vanishes. The other two are

\[
P=\frac{\partial^2E}{\partial\varphi^2}=B\cos\delta+B_k\cos2\varphi,
\]
\[
Q=\frac{\partial^2E}{\partial u^2}=B\cos\delta+B_e+B_k\cos^2\varphi .
\]

Hence \(\dot{\delta\varphi}=-\gamma Qu\) and \(\dot u=\gamma P\,\delta\varphi\), where \(\delta\varphi\) is the small deviation of \(\varphi\). Eliminating one variable gives \(\omega^2=\gamma^2PQ\), so the resonance condition is

\[
W^2=PQ .
\]

### 2. First order in the anisotropy

For \(B_k=0\) the resonance field \(B_0\) obeys \(B_0(B_0+B_e)=W^2\). For small \(B_k\), write \(B_r=B_0+b\), with \(b\) of order \(B_k\). The lag \(\delta\) is itself of order \(B_k\). Therefore \(\cos\delta\) differs from 1 only at second order, and \(\varphi\) may be replaced by \(a\) in terms that already contain \(B_k\):

\[
(B_0+b+B_k\cos2a)(B_0+B_e+b+B_k\cos^2a)=B_0(B_0+B_e).
\]

The first-order terms give

\[
b(2B_0+B_e)+B_k\left[(B_0+B_e)\cos2a+B_0\cos^2a\right]=0 .
\]

With \(\cos^2a=(1+\cos2a)/2\),

\[
B_r=B_0-\frac{B_k}{2}\,\frac{B_0+(3B_0+2B_e)\cos2a}{2B_0+B_e}.
\]

Differentiation yields

\[
\frac{dB_r}{da}=B_k\,\frac{3B_0+2B_e}{2B_0+B_e}\,\sin2a .
\]

If the applied field makes an angle \(a_0\) with the mean easy axis, a grain sees \(a=a_0-\psi\). Its resonance field is shifted by \(-(dB_r/da)\psi\) to first order in \(\psi\), so the standard deviation of the resonance fields is

\[
s_B=\left|\frac{dB_r}{da}\right|_{a_0}s .
\]

This vanishes at \(a_0=0\) and \(90^\circ\), and in this approximation it is largest at \(45^\circ\). The fraction multiplying \(B_k\) tends to 2 for \(B_e\gg B_0\) and to \(3/2\) for \(B_e\ll B_0\).

### 3. The zeros without expansion in \(B_k\)

Let \(a\) change by \(da\) and let \(B\) follow so that the grain stays in resonance. Differentiating the equilibrium condition gives

\[
\sin\delta\,dB+B\cos\delta\,(da-d\varphi)=B_k\cos2\varphi\,d\varphi ,
\]

or, after collecting \(d\varphi\),

\[
P\,d\varphi=B\cos\delta\,da+\sin\delta\,dB .
\]

Since \(B\sin\delta=T\), we have \(d(B\cos\delta)=\cos\delta\,dB-T(da-d\varphi)\). The anisotropy terms contribute \(d(B_k\cos2\varphi)=-4T\,d\varphi\) and \(d(B_k\cos^2\varphi)=-2T\,d\varphi\). Thus

\[
dP=\cos\delta\,dB-T\,da-3T\,d\varphi,
\]
\[
dQ=\cos\delta\,dB-T\,da-T\,d\varphi .
\]

The condition \(Q\,dP+P\,dQ=0\) becomes

\[
(P+Q)(\cos\delta\,dB-T\,da)-T(P+3Q)\,d\varphi=0 .
\]

Inserting \(d\varphi\), multiplying by \(P\) and collecting \(dB\) and \(da\), we obtain

\[
\frac{dB_r}{da}=T\,\frac{P(P+Q)+(P+3Q)B\cos\delta}{P(P+Q)\cos\delta-(P+3Q)T\sin\delta}.
\]

For a stable state \(P\) and \(Q\) are positive. With the magnetization within \(90^\circ\) of the field, the numerator of the fraction is positive too. As long as the denominator is nonzero, the slope vanishes if and only if the anisotropy torque \(T\) does. Then \(\varphi\) is a multiple of \(90^\circ\), and equilibrium requires \(\delta=0\): field and magnetization both lie along an easy or a hard axis.

Symmetry gives the same zeros. Reflection about an axis turns a field at \(+\epsilon\) from it into one at \(-\epsilon\). If the resonance field is single-valued and smooth there, it is even in \(\epsilon\) and has zero slope.

**The hard axis needs a condition.** For \(a=90^\circ\) and \(B<B_k\), the magnetization is canted, with \(\sin\varphi=B/B_k\). Then \(\cos\delta=B/B_k\), and

\[
P=\frac{B^2}{B_k}+B_k\left(1-\frac{2B^2}{B_k^2}\right)=B_k-\frac{B^2}{B_k},
\]
\[
Q=\frac{B^2}{B_k}+B_e+B_k-\frac{B^2}{B_k}=B_e+B_k .
\]

Resonance occurs at

\[
B^2=B_k^2-\frac{B_kW^2}{B_e+B_k},
\]

which requires \(W^2<B_k(B_e+B_k)\). Here \(T\neq0\), so the slope is not zero: reflection merely exchanges the two canted states. For the given film this resonance exists below 2.95 GHz. At 2 GHz it lies at 7.36 mT, with the magnetization at \(47.4^\circ\) and a slope of \(-15.4\) mT/rad. The aligned resonance at \(B>B_k\), which obeys \((B-B_k)(B+B_e)=W^2\), exists at every frequency and has zero slope exactly on the axis. A misaligned grain in its lowest-energy state, however, has a minimum precession frequency: for the given film such a grain \(1^\circ\) off the hard axis has no resonance below about 1.08 GHz, and one \(2^\circ\) off has none below about 1.37 GHz.

The easy axis has a frequency limit of its own. With the magnetization along the field, resonance requires \((B+B_k)(B+B_k+B_e)=W^2\), which has a solution at \(B>0\) only if \(W^2>B_k(B_e+B_k)\). For the given film, this state resonates only above 2.95 GHz. Below that frequency only the metastable reversed state at \(B<B_k\), with \((B_k-B)(B_k-B+B_e)=W^2\), resonates on the easy axis. It lies at 5.39 mT at 2 GHz and has zero slope by the same symmetry.

### 4. What remains on the axes

Near the easy axis, equilibrium reads \(B(a-\varphi)=B_k\varphi\), so \(\varphi=Ba/(B+B_k)\) and \(T\simeq B_k\varphi\). Near the hard axis, put \(a=90^\circ+a'\) and \(\varphi=90^\circ+\varphi'\). Then \(T\simeq-B_k\varphi'\) and \(\varphi'=Ba'/(B-B_k)\). In the slope formula \(\cos\delta\to1\), and the term with \(T\sin\delta\) is of second order in the angle. Dividing the slope by the angle gives the curvature

\[
C=\frac{d^2B_r}{da^2}=\pm B_kB\,\frac{P(P+Q)+(P+3Q)B}{P^2(P+Q)},
\]

where \(B\) is the resonance field on the axis concerned:

- easy axis: plus sign, \(P=B+B_k\), \(Q=B+B_k+B_e\);
- hard axis: minus sign, \(P=B-B_k\), \(Q=B+B_e\).

The shift of a grain is now \(C\psi^2/2\). For Gaussian angles \(\langle\psi^2\rangle=s^2\) and \(\langle\psi^4\rangle=3s^4\), so the mean shift is \(Cs^2/2\). The variance is \(\tfrac14C^2(3s^4-s^4)\), and the remaining spread is

\[
s_B^{(2)}=\frac{|C|s^2}{\sqrt2}.
\]

Misaligned grains resonate at higher field on the easy axis and at lower field on the hard axis.

Close to hard-axis saturation, \(P=B-B_k\) is small and \(|C|\simeq3B_k^3/P^2\). The expansion is useful only if the typical shift \(|C|s^2/2\) is small compared with \(P\), which requires \(s\ll(P/B_k)^{3/2}\) up to a factor of order one.

### 5. Linewidth

**Intrinsic line.** Gilbert damping adds \(\alpha\,\mathbf m\times\dot{\mathbf m}\) to the torque equation. For motion \(e^{i\omega t}\) this replaces \(P\) and \(Q\) by \(P+i\alpha W\) and \(Q+i\alpha W\). The response denominator, without terms in \(\alpha^2\), is \(PQ-W^2+i\alpha W(P+Q)\). With the field along an axis, \(PQ-W^2\simeq(P+Q)(B-B_r)\) near resonance. The absorption is therefore a Lorentzian in \(B\) of half width \(h=\alpha W\) and full width \(2\alpha W\).

**Averaged line.** Give all grains the same \(h\) and peak height. If the variance \(v\) of their resonance fields is small compared with \(h^2\), the averaged line is \(L+\tfrac12vL''\), where \(x\) is measured from the mean and

\[
L=\frac{h^2}{x^2+h^2},\qquad L''=\frac{h^2(6x^2-2h^2)}{(x^2+h^2)^3}.
\]

The peak is lowered to \(1-v/h^2\). At \(x=h+\epsilon\) the line has the value \(\tfrac12-\epsilon/(2h)+v/(4h^2)\). Setting this equal to half the new peak gives \(\epsilon=3v/(2h)\). Both sides move outward, so

\[
\text{gain in full width}\simeq\frac{3v}{h}.
\]

Thus a spread of resonance fields that is linear in \(s\) produces a gain quadratic in \(s\) when it is small compared with \(h\). On the axes, where the spread is quadratic, this part of the gain goes as \(s^4\). It is not the whole gain, because the grains do not share exactly the same \(h\). With lag, \(\partial(PQ)/\partial B=(P+Q)D\), where \(D=\cos\delta-(P+3Q)T\sin\delta/[P(P+Q)]\), so a grain's full width is \(2\alpha W/D\). Near an axis \(1-D\) is quadratic in the angle, which adds a gain proportional to \(s^2\). For the film below this term is only 0.0002 mT at \(s=2^\circ\), but it dominates for \(s\) below about \(0.8^\circ\) (easy axis) and \(0.6^\circ\) (hard axis).

### Numbers

Here \(\gamma/2\pi=29.39\) GHz/T, so \(W=10/29.39\) T \(=340.2\) mT, and

\[
B_0=\tfrac12\left(-1000+\sqrt{1000^2+4\times340.2^2}\right)\text{ mT}=104.8\text{ mT}.
\]

The fraction in the slope is \((3B_0+2B_e)/(2B_0+B_e)=1.913\).

**At \(45^\circ\)** the first-order slope is \(10\times1.913=19.1\) mT/rad, and the unexpanded formula also gives 19.1 mT/rad. With \(s=0.0349\) rad,

\[
s_B=19.07\times0.0349\text{ mT}=0.67\text{ mT}.
\]

Between the axes, relative agreement this close is found only near \(45^\circ\): at \(15^\circ\) the expansion gives 9.6 instead of 8.2 mT/rad, and at \(75^\circ\) 9.6 instead of 11.0 mT/rad. The error is of second order in \(B_k\): at \(30^\circ\), halving \(B_k\) from 2 to 1 mT reduced it by a factor 4.0.

**On the easy axis** \(B_r=B_0-B_k=94.8\) mT, because the resonance condition contains only \(B+B_k\). Then \(P=104.8\) mT, \(Q=1104.8\) mT and \(C=32.2\) mT/rad², so

\[
s_B^{(2)}=\frac{32.2\times0.0349^2}{\sqrt2}\text{ mT}=0.028\text{ mT}.
\]

**On the hard axis** \(B_r=113.9\) mT, \(C=-45.0\) mT/rad² and the spread is 0.039 mT. Both residual spreads are roughly twenty times smaller than the one at \(45^\circ\).

Averaging the resonance fields of the full three-dimensional model over the grains tests these laws. The spreads are 0.664 mT at \(45^\circ\), 0.028 mT on the easy axis and 0.039 mT on the hard axis. When \(s\) is halved they fall by factors of 2.00, 4.00 and 3.99: linear between the axes, quadratic on them.

The intrinsic full width is \(2\times0.007\times340.2=4.76\) mT. At \(45^\circ\) the Gaussian spread has a full width \(2\sqrt{2\ln2}\,s_B=1.57\) mT. Its convolution with the Lorentzian, a Voigt line, is 5.26 mT wide. Mosaicity thus adds 0.50 mT, whereas adding the two widths would give 6.33 mT. The estimate \(3s_B^2/h=0.56\) mT is somewhat high because \(s_B/h\) is not very small. On the axes the gain is only 0.001 mT (easy) and 0.002 mT (hard).

### Comparison with a real film

The parameters are illustrative, with \(B_e\) and \(g\) of the size found in permalloy films. The in-plane anisotropy of such films is usually weaker than the 10 mT used here, though oblique deposition can raise it. A real film also has a spread in anisotropy strength, which acts at first order on the axes. Since \(dB_r/dB_k=-1\) on the easy axis and \(Q/(P+Q)=0.91\) on the hard axis, an assumed 5% spread gives 0.50 and 0.46 mT there, far more than the residual angular spread. At \(45^\circ\) it gives 0.10 mT. A narrow line on an axis therefore does not follow from angular symmetry alone.

The assumption of independent grains is also restrictive. A magnetization component varying along its own direction with wave number \(k\) has magnetic charge of amplitude \(kM\). In a film of thickness \(t\ll1/k\) this charge produces a field of about \(\mu_0Mkt/2\). Take \(\mu_0M\simeq B_e\), \(t=5\) nm and \(k=\pi/\ell\) for regions of width \(\ell\). The coupling scale is 0.008 mT for \(\ell=1\) mm, below all the spreads found above. It reaches the \(45^\circ\) spread at \(\ell\approx12\) µm and the easy-axis spread at about 280 µm. The "grains" here must therefore be wide regions of common axis; for nanometre crystallites the independent-grain result does not apply.

Three further effects can be sized for the same film:

- **Field misalignment.** With the field \(1^\circ\) off the hard axis, the first-order spread returns as 0.027 mT, comparable with the second-order one.
- **Out-of-plane tilt of the easy axis.** Reversing both the tilt and \(m_z\) leaves the energy and the frequency unchanged, so the resonance field is even in the tilt. A \(2^\circ\) tilt shifts it by 0.013 mT on the easy axis and by \(-0.010\) mT on the hard axis.
- **Lag of the magnetization.** At \(45^\circ\) it raises the intrinsic width from 4.76 to 4.80 mT, a change of less than 1%, and the averaged line from 5.26 to 5.29 mT.

Further values are in the numerical output below.

## Calculated quantities

```
Be = 1000 mT, Bk = 10.0 mT, g = 2.1
damping = 0.007, frequency = 10.0 GHz
axis spread s = 2.0 deg = 0.03491 rad
gamma/2pi = 29.392 GHz/T, W = 340.23 mT
B0 (no anisotropy) = 104.777 mT
factor (3B0+2Be)/(2B0+Be) = 1.9134
angle deg | B_r mT | slope mT/rad exact, first order | s_B mT
  0 | 94.777 | 0.000, 0.000 | 0.0000
 15 | 95.867 | 8.230, 9.567 | 0.2873
 30 | 98.975 | 15.172, 16.570 | 0.5296
 45 | 103.546 | 19.067, 19.134 | 0.6656
 60 | 108.518 | 17.949, 16.570 | 0.6265
 75 | 112.427 | 11.001, 9.567 | 0.3840
 90 | 113.917 | 0.000, 0.000 | 0.0000
slope error ratio on halving Bk = 4.007
intrinsic full width 2*damping*W = 4.7632 mT
intrinsic full width at 45 deg with dragging = 4.7998 mT
easy: grain spread = 0.02769 mT, ratio on halving s = 3.996
easy: mean shift = 0.01959 mT, line width gain = 0.00096 mT
easy: curvature = 32.175 mT/rad^2, second-order spread = 0.02772 mT
45 deg: grain spread = 0.66402 mT, ratio on halving s = 1.996
45 deg: mean shift = 0.00389 mT, line width gain = 0.49740 mT
45 deg: first-order spread = 0.6656 mT, its full width = 1.5673 mT
45 deg: Voigt width = 5.2623 mT, plain sum of widths = 6.3305 mT
hard: grain spread = 0.03860 mT, ratio on halving s = 3.989
hard: mean shift = -0.02734 mT, line width gain = 0.00187 mT
hard: curvature = -44.963 mT/rad^2, second-order spread = 0.03874 mT
canted hard-axis resonance exists below 2.954 GHz
canted case at 2.0 GHz: B_r = 7.359 mT, M at 47.38 deg, slope = -15.42 mT/rad
easy: dB_r/dBk = -1.0000, 5% strength spread gives 0.5000 mT
easy: shift for 2 deg out-of-plane tilt = 0.01311 mT
45 deg: dB_r/dBk = -0.2036, 5% strength spread gives 0.1018 mT
45 deg: shift for 2 deg out-of-plane tilt = 0.00350 mT
hard: dB_r/dBk = 0.9147, 5% strength spread gives 0.4573 mT
hard: shift for 2 deg out-of-plane tilt = -0.01000 mT
field 1 deg off hard axis: first-order spread = 0.0274 mT
thickness = 5 nm, region width = 1.0 mm
dipolar coupling scale = 0.00785 mT
exchange coupling scale (10 pJ/m) = 2.48e-07 mT
region width where dipolar scale = 45 deg spread: 11.8 um
region width where dipolar scale = easy spread: 283.3 um
```
